# Parametric Feynman Integrals from Spanning Trees and Two-Forests

Before a loop integral is handed to a numerical integrator, one has to decide whether it can be integrated over real parameters as it stands, or needs subtractions or a deformed contour. For massive lines, two polynomials together with the line powers and the dimension settle this. Zeros of the first, \(U\), produce subdivergences when the powers in a subgraph are too low for the dimension; a zero of the second, \(F\), inside the integration region gives the integrand a pole or branch point there. Where \(F\) changes sign through a simple zero, the singularity is integrable along real parameters only if the power of \(1/F\) is below one, and otherwise it must be passed on a deformed contour; where \(F\) only touches zero, as at a threshold, the integral itself can diverge. Both can be read off the graph without choosing loop momenta.

## The statement

Take a connected graph with \(V\) vertices, \(E\) internal lines and \(L=E-V+1\) loops. Line \(e\) has momentum \(q_e\), mass \(m_e>0\) and power \(\nu_e>0\); let \(\nu=\sum_e\nu_e\). Momentum \(P_v\) enters at vertex \(v\), with \(\sum_vP_v=0\). Units are \(\hbar=c=1\). Momenta are at first Euclidean, and

\[
I=\int\prod_{l=1}^{L}\frac{d^Dk_l}{\pi^{D/2}}\prod_e\frac{1}{(q_e^2+m_e^2)^{\nu_e}}
\]

is assumed to converge. A spanning tree is a set of lines that connects all vertices without a cycle. A two-forest is a cycle-free set with two connected components, where a single vertex may be a component. Lines not in the set are called cut. Define

\[
U=\sum_{\rm trees}\ \prod_{e\ \rm cut}\alpha_e,\qquad
F_0=\sum_{\text{two-forests}}P_{\mathcal F}^2\prod_{e\ \rm cut}\alpha_e,\qquad
F=F_0+U\sum_e\alpha_em_e^2 ,
\]

where \(P_{\mathcal F}\) is the total momentum entering one component; the other receives \(-P_{\mathcal F}\), so the square is unambiguous. The result is

\[
I=\frac{\Gamma(\nu-LD/2)}{\prod_e\Gamma(\nu_e)}\int_0^\infty\prod_e d\alpha_e\,\alpha_e^{\nu_e-1}\,\delta(1-h(\alpha))\,
\frac{U^{\nu-(L+1)D/2}}{F^{\nu-LD/2}} .\tag{1}
\]

Here \(h\) is any positive function with \(h(\lambda\alpha)=\lambda h(\alpha)\), such as the sum of all, or of some, \(\alpha_e\).

**Reduction to a Gaussian integral.** For \(A>0\), \(A^{-\nu}=\Gamma(\nu)^{-1}\int_0^\infty d\alpha\,\alpha^{\nu-1}e^{-\alpha A}\). Applied to every line, this leaves at fixed \(\alpha\) the momentum integral

\[
G(\alpha)=\int\prod_l\frac{d^Dk_l}{\pi^{D/2}}\,e^{-\sum_e\alpha_eq_e^2}.
\]

The claim to be proved is

\[
G=U^{-D/2}e^{-F_0/U}.\tag{2}
\]

Given (2), the masses add \(-\sum_e\alpha_em_e^2\) to the exponent, so that

\[
I=\int_0^\infty\prod_e\frac{d\alpha_e\,\alpha_e^{\nu_e-1}}{\Gamma(\nu_e)}\,U^{-D/2}e^{-F/U}.\tag{3}
\]

A tree has \(V-1\) lines and cuts \(L\); a two-forest cuts \(L+1\). Hence \(U\) and \(F\) are homogeneous of degrees \(L\) and \(L+1\). Insert \(1=\int_0^\infty d\lambda\,\delta(\lambda-h(\alpha))\) and set \(\alpha=\lambda a\). The measure and numerators give \(\lambda^{\nu}\), the delta function gives \(\lambda^{-1}\delta(1-h(a))\), and \(U^{-D/2}\) gives \(\lambda^{-LD/2}\). The remaining integral is

\[
\int_0^\infty d\lambda\,\lambda^{\nu-LD/2-1}e^{-\lambda F/U}=\Gamma(\nu-LD/2)\left(\frac UF\right)^{\nu-LD/2},
\]

valid for \(\nu>LD/2\) and \(F>0\). Multiplying by \(U^{-D/2}\) gives (1), for every admissible \(h\). It remains to prove (2), which is done in two ways.

## First derivation: positions of the vertices

Let \(\varepsilon_{ve}=+1\) if line \(e\) leaves \(v\), \(-1\) if it enters \(v\), and \(0\) otherwise. Conservation reads \(\sum_e\varepsilon_{ve}q_e=P_v\). One vertex, the root \(r\), is dropped because its equation follows from the others. Let \(n=V-1\), and let \(\varepsilon\) now denote the matrix without the root row.

**Determinants of \(\varepsilon\).** Choose \(n\) columns. If their lines contain a cycle, the signed sum of columns around it vanishes, and so does the determinant. If not, the lines form a spanning tree. A tree has an end vertex other than the root, whose row has a single entry \(\pm1\). Expanding along that row and repeating gives determinant \(\pm1\).

Integration over loop momenta can therefore be replaced by integration over all \(q_e\) with \(n\) delta functions: these fix the momenta on a tree with unit Jacobian, and the other lines carry the loop momenta. Write each delta function as

\[
\delta^D(z)=\int\frac{d^Dx}{(2\pi)^D}e^{ix\cdot z}.
\]

The variable \(x_v\) acts as the position of vertex \(v\), with \(x_r=0\). Line \(e\) sees the separation \(y_e=\sum_v\varepsilon_{ve}x_v\), and

\[
\int d^Dq\,e^{-\alpha q^2+iq\cdot y}=\left(\frac{\pi}{\alpha}\right)^{D/2}e^{-y^2/4\alpha}.
\]

The exponents add up to \(-\frac14\sum_{vw}\Lambda_{vw}\,x_v\cdot x_w\), with

\[
\Lambda=\varepsilon\,{\rm diag}(1/\alpha_e)\,\varepsilon^T .
\]

This is the conductance matrix of a resistor network with resistances \(\alpha_e\). The position integral is again Gaussian:

\[
\int\prod_vd^Dx_v\,e^{-\frac14x^T\Lambda x-ix^TP}
=\frac{(4\pi)^{nD/2}}{(\det\Lambda)^{D/2}}\,e^{-P^T\Lambda^{-1}P}.
\]

Since \((4\pi)^{nD/2}(2\pi)^{-nD}=\pi^{-nD/2}\), the total power of \(\pi\) is \((E-L-n)D/2=0\). Thus

\[
G=\Big(\det\Lambda\prod_e\alpha_e\Big)^{-D/2}e^{-P^T\Lambda^{-1}P}.\tag{4}
\]

**Trees.** The Cauchy–Binet formula expands the determinant of a product of rectangular matrices in products of their maximal minors. Here

\[
\det\Lambda=\sum_{|S|=n}(\det\varepsilon_S)^2\prod_{e\in S}\frac1{\alpha_e}
=\sum_{\rm trees}\ \prod_{e\in\rm tree}\frac1{\alpha_e}.
\]

Multiplication by \(\prod_e\alpha_e\) leaves the cut lines, so the bracket in (4) is \(U\).

**Two-forests.** Add a line of conductance \(c\) between vertices \(i\) and \(j\). Its column is \(u=e_i-e_j\), where \(e_i\) is the unit vector for vertex \(i\) and \(e_r=0\). Then

\[
\det(\Lambda+c\,uu^T)=\det\Lambda\,(1+c\,R_{ij}),\qquad R_{ij}=u^T\Lambda^{-1}u .
\]

By the tree formula, the part linear in \(c\) comes from trees that use the new line. Removing it leaves a two-forest with \(i\) and \(j\) in different components, and each such two-forest arises once. Therefore

\[
R_{ij}\det\Lambda=\sum_{i,j\ \rm separated}\ \prod_{e\in\mathcal F}\frac1{\alpha_e}.
\]

Because \(R_{ir}=(\Lambda^{-1})_{ii}\), expanding \(u^T\Lambda^{-1}u\) gives

\[
(\Lambda^{-1})_{ij}=\tfrac12(R_{ir}+R_{jr}-R_{ij}).
\]

Consider the weight of one two-forest on the right. If \(i\) and \(j\) are both away from the root's component, it is \(\frac12(1+1-0)=1\). If one of them is away, it is \(\frac12(1+0-1)=0\). If neither is, it is zero. Contracting with \(P_i\cdot P_j\) thus produces the square of the total momentum entering the component without the root:

\[
\Big(\prod_e\alpha_e\Big)\det\Lambda\;P^T\Lambda^{-1}P=\sum_{\text{two-forests}}P_{\mathcal F}^2\prod_{e\ \rm cut}\alpha_e=F_0 .
\]

With \(U=\det\Lambda\prod_e\alpha_e\), this proves (2).

## Second derivation: loop momenta

Now choose a spanning tree \(T_0\) and let the \(k_l\) be the momenta on its cut lines. Then \(q_e=\sum_lA_{el}k_l+b_e\). Each column of \(A\) is a unit current around the loop formed by one cut line and \(T_0\), with entries \(0,\pm1\). The vector \(b\) is one fixed flow carrying the external momenta. With \(\alpha={\rm diag}(\alpha_e)\),

\[
\sum_e\alpha_eq_e^2=k^TMk+2k^TQ+J,\qquad M=A^T\alpha A,\quad Q=A^T\alpha b,\quad J=b^T\alpha b .
\]

The shift \(k=\ell-M^{-1}Q\) removes the linear term, and the Gaussian integral over \(\ell\) gives

\[
G=(\det M)^{-D/2}e^{-(J-Q^TM^{-1}Q)}.\tag{5}
\]

**Trees.** By Cauchy–Binet, \(\det M=\sum_{|S|=L}(\det A_S)^2\prod_{e\in S}\alpha_e\). The complement of \(S\) has \(V-1\) lines. If it contains a cycle, the current around that cycle is a nonzero combination of columns of \(A\) that vanishes on \(S\), so \(\det A_S=0\). Otherwise the complement is a tree. Currents on \(S\) then determine all loop currents with integer coefficients, so \(A_S\) and its inverse are both integer matrices and \(\det A_S=\pm1\). Hence \(\det M=U\).

**Two-forests.** Take one Cartesian component of \(b\) and append it to \(A\) as a last column, \(N=[A\,|\,b]\). The block determinant formula and Cauchy–Binet give

\[
\det M\,(J-Q^TM^{-1}Q)=\det(N^T\alpha N)=\sum_{|S|=L+1}(\det N_S)^2\prod_{e\in S}\alpha_e .
\]

The complement of \(S\) now has \(V-2\) lines. If it contains a cycle, \(\det N_S=0\) as before. Otherwise it is a two-forest, and since the graph is connected, some line \(e\in S\) joins its two components. Adding \(e\) to the two-forest makes a tree, so \(\det A_{S\setminus e}=\pm1\). We may then subtract from \(b\) a combination of columns of \(A\) such that the new flow \(b'\) vanishes on \(S\setminus e\). This leaves the determinant unchanged, and \(b'\) still carries the same external momenta.

Sum the conservation law over the vertices of one component. Lines inside it cancel, and of the lines joining the two components \(b'\) is nonzero at most on \(e\). Thus \(b'_e=\pm P_{\mathcal F}\). Expanding along the last column gives \(\det N_S=\pm P_{\mathcal F}\). Squaring and summing over Cartesian components yields \(F_0\), and (5) becomes (2).

## What each derivation assumes

Both assume convergence, positive Schwinger parameters and an integer \(D\) while momenta are treated as vectors. For other \(D\), formula (1) defines the integral by continuation.

The first derivation also needs Fourier inversion. This is harmless because it is applied to a Gaussian at fixed \(\alpha\). It inverts a matrix of size \(V-1\) and uses \(1/\alpha_e\), so a point with some \(\alpha_e=0\) is reached as a limit. It needs a root but no momentum routing.

The second needs a routing, which drops out of the result, and inverts a matrix of size \(L\). It remains valid when some \(\alpha_e=0\), provided \(U>0\). It also supplies the shift \(-M^{-1}Q\), needed when the numerator contains loop momenta.

**Ultraviolet failure.** Scale the parameters of a subgraph \(\gamma\) with \(L_\gamma\) loops as \(\rho\to0\). A tree restricted to \(\gamma\) has no cycle, so it cuts at least \(L_\gamma\) of its lines, and some trees cut just that number. Thus \(U\sim\rho^{L_\gamma}\), and (3) contains \(\int d\rho\,\rho^{\nu_\gamma-1-L_\gamma D/2}\), where \(\nu_\gamma\) is the sum of powers in \(\gamma\). This region converges if \(\nu_\gamma>L_\gamma D/2\). For the whole graph the divergence sits in the \(\lambda\) integral, which fails at small \(\lambda\) for \(\nu\le LD/2\). The prefactor \(\Gamma(\nu-LD/2)\) shows it as a pole only when \(\nu-LD/2\) is zero or a negative integer; at other negative values the prefactor is finite, and (1) gives the continued value of a divergent integral. For a proper subgraph the divergence sits in the parameter integral. Massless lines can add divergences at large \(\alpha\), and continuation in \(D\) or \(\nu_e\) may then be required. If \(F\) vanishes identically, (1) does not apply, and the scaleless integral is set to zero by convention.

## Minkowski momenta

With metric \((+,-,\ldots,-)\), use the measure \(d^Dk/(i\pi^{D/2})\) and propagators \(1/(m_e^2-q_e^2-i0)\). Let the energies be \(q_e^0=\kappa_e+E_e\), where \(\kappa_e\) is a combination of loop energies and \(E_e\) a fixed shift. Rotate all loop energies together, \(\kappa_e\to e^{i\theta}\kappa_e\), from \(\theta=0\) to \(\pi/2\). A pole would require

\[
e^{i\theta}\kappa_e=-E_e\pm\sqrt{\mathbf q_e^2+m_e^2}.
\]

If \(|E_e|<m_e\), the right side is real and nonzero, which is impossible for real \(\kappa_e\) and \(0<\theta\le\pi/2\). Near a pole at small \(\theta\), the denominator has imaginary part \(-2\theta\kappa_e(\kappa_e+E_e)<0\), in agreement with \(-i0\).

The rotation gives a factor \(i\) per loop, which cancels the one in the measure. External energies become imaginary fourth components. The rotated denominators have real part at least \(m_e^2-E_e^2>0\), so the Schwinger formula still holds, and (2) extends to complex \(b\) by analyticity. The change in (1) is therefore \(P_{\mathcal F}^2\to-P_{\mathcal F}^2\), with Minkowski squares on the right. For larger energies the rotation argument fails, but the result survives. Give each \(m_e^2\) a small negative imaginary part and write \(A^{-\nu}=i^{\nu}\Gamma(\nu)^{-1}\int_0^\infty d\alpha\,\alpha^{\nu-1}e^{-i\alpha A}\), valid for \({\rm Im}\,A<0\). Completing the square as in the second derivation, each loop gives the phase \(i^{-1}e^{i\pi/4}e^{-i\pi(D-1)/4}=i^{-D/2}\), and the integrand becomes \(U^{-D/2}e^{-iF/U}\) with the Minkowski \(F\). The \(\lambda\) integral converges because \({\rm Im}\,F=U\sum_e\alpha_e\,{\rm Im}\,m_e^2<0\), and it gives \(\Gamma(\nu-LD/2)\,(iF/U)^{-(\nu-LD/2)}\), whose phase cancels \(i^{\nu-LD/2}\). Thus (1) holds with \(F\to F-i0\), which prescribes how to pass the zeros of \(F\) when it changes sign.

## The box

Let lines 1, 2, 3, 4 join vertices 12, 23, 34, 41, and let \(p_i\) enter vertex \(i\). Cutting any one line leaves a tree, so \(U=\alpha_1+\alpha_2+\alpha_3+\alpha_4\). Two-forests cut two lines. Cutting adjacent lines isolates one vertex and gives a term with \(p_i^2\), which vanishes for massless legs. Cutting 2 and 4 separates vertices 12 from 34, with invariant \(s=(p_1+p_2)^2\); cutting 1 and 3 gives \(t=(p_2+p_3)^2\). For equal internal masses,

\[
F=-s\,\alpha_2\alpha_4-t\,\alpha_1\alpha_3+m^2U^2 .
\]

In \(D=4\) with unit powers, \(\nu-LD/2=2\) and the exponent of \(U\) is zero. Choosing \(h=U\),

\[
I_{\rm box}=\int\frac{d^4\alpha\;\delta(1-\sum_e\alpha_e)}{(m^2-s\alpha_2\alpha_4-t\alpha_1\alpha_3)^2}.
\]

Since \(\alpha_2\alpha_4\le\frac14\), the denominator has no zero for \(s<4m^2\) and \(t\le0\).

Write \(\sigma=s/m^2\), \(\tau=t/m^2\) and \(X=\sigma\alpha_2\alpha_4+\tau\alpha_1\alpha_3\). Expand \((1-X)^{-2}=\sum_N(N+1)X^N\), then \(X^N\) binomially, and use

\[
\int d^4\alpha\,\delta\Big(1-\sum_e\alpha_e\Big)(\alpha_2\alpha_4)^a(\alpha_1\alpha_3)^b=\frac{(a!)^2(b!)^2}{(2a+2b+3)!}.
\]

The binomial factor \((a+b)!/(a!\,b!)\) cancels one \(a!\,b!\), leaving

\[
I_{\rm box}=\frac1{m^4}\sum_{a,b\ge0}\frac{(a+b+1)!\,a!\,b!}{(2a+2b+3)!}\,\sigma^a\tau^b .
\]

It converges for \(|\sigma|,|\tau|<4\), because \(\alpha_2\alpha_4+\alpha_1\alpha_3\le(\alpha_1+\alpha_2)(\alpha_3+\alpha_4)\le\frac14\).

For two photons of energy \(0.6m\) each, scattering through \(90^\circ\) in their centre-of-mass frame, \(\sigma=4(0.6)^2=1.44\) and \(\tau=-2(0.6)^2=-0.72\). The line energy shifts can be chosen as \(0,\,0.6m,\,0,\,-0.6m\), so the rotation is allowed. The first three orders are

\[
\frac16=0.166667,\qquad \frac{\sigma+\tau}{60}=0.012000,\qquad
\frac{2\sigma^2+\sigma\tau+2\tau^2}{840}=0.004937 .
\]

Their sum is \(0.183604\), which is 0.7% below the full value \(I_{\rm box}=0.184946\,m^{-4}\). Direct quadrature over the four-dimensional loop momentum gives the same full value. This is the scalar integral; a photon scattering amplitude also contains numerators and other orderings of the legs.

## The two-loop sunrise

Three lines join two vertices, and momentum \(p\) flows through. A tree keeps one line; the single two-forest keeps none:

\[
U=\alpha_1\alpha_2+\alpha_2\alpha_3+\alpha_3\alpha_1,\qquad
F=-p^2\alpha_1\alpha_2\alpha_3+U\sum_e\alpha_em_e^2 .
\]

For unit powers, (1) becomes

\[
I_{\rm sun}=\Gamma(3-D)\int d^3\alpha\,\delta(1-h)\,U^{3-3D/2}F^{D-3}.
\]

**Threshold.** Divide \(F\) by \(\alpha_1\alpha_2\alpha_3\) and use the Cauchy–Schwarz inequality:

\[
\frac{F}{\alpha_1\alpha_2\alpha_3}=\Big(\sum_e\frac1{\alpha_e}\Big)\Big(\sum_e\alpha_em_e^2\Big)-p^2\ \ge\ (m_1+m_2+m_3)^2-p^2 .
\]

Equality holds for \(\alpha_e\propto1/m_e\). Thus \(F\) first reaches zero inside the integration region when \(p^2\) suffices to produce all three particles. At the threshold itself \(F\) does not change sign but vanishes quadratically at one point of the two-dimensional region, so for \(D=2\), where the integrand is \(1/F\), the integral diverges logarithmically there.

**Divergences.** The \(\lambda\) integral that produced the prefactor converges only for \(D<3\). Near \(\alpha_1=1\) with \(\alpha_2,\alpha_3\sim\rho\), both \(U\) and \(F\) scale as \(\rho\) and the area element is \(\rho\,d\rho\). The integrand then scales as \(\rho^{1-D/2}\), which requires \(D<4\). At \(D=4\) there is an overall pole from \(\Gamma(3-D)\) and also subdivergences from the three corners. Powers \((2,2,1)\) remove both, since \(5>4\) overall and every pair of lines has total power at least \(3>2\).

**A closed value.** Set \(D=2\) with equal masses, so that the integrand is \(1/F\). Choose \(h=\alpha_1+\alpha_2\), with \(\alpha_1=x\), \(\alpha_2=1-x\), \(\alpha_3=z\) and \(w=x(1-x)\). Then

\[
F=m^2(w+z)(1+z)-p^2wz=m^2(z^2+bz+w),\qquad b=1+w\left(1-\frac{p^2}{m^2}\right).
\]

Below threshold, \(p^2<9m^2\), the quadratic has no zero at positive \(z\). With \(R^2=b^2-4w\), the integral over \(z\) from zero to infinity gives

\[
I_{\rm sun}=\frac1{m^2}\int_0^1\frac{dx}{R}\ln\frac{b+R}{b-R}.
\]

Where \(R\) is imaginary, the logarithm is continued from real \(R\): the integrand is \(2\theta/|R|\), with \(\theta\) the argument of \(b+i|R|\) taken between \(0\) and \(\pi\), and it stays real and positive. The principal logarithm of the ratio agrees with this only where \(b>0\), and \(b\) turns negative near \(x=\frac12\) once \(p^2>5m^2\). At \(p^2=m^2\), \(b=1\) and \(R=|1-2x|\equiv u\). Each \(u\) between 0 and 1 occurs twice with \(dx=du/2\), so

\[
I_{\rm sun}=\frac1{m^2}\int_0^1\frac{du}{u}\ln\frac{1+u}{1-u}
=\frac2{m^2}\sum_{n=0}^\infty\frac1{(2n+1)^2}=\frac{\pi^2}{4m^2}=2.4674\,m^{-2}.
\]

The series \(\ln[(1+u)/(1-u)]=2\sum_nu^{2n+1}/(2n+1)\) was integrated term by term, and the sum over odd squares is \(\pi^2/8\). At \(p^2=4m^2\) the value rises to \(2.9987\,m^{-2}\), as it must: increasing \(p^2\) lowers \(F\) at every interior point. The numerical check compares these values with independent position-space integrals, and does the same for \(D=2.5\) and for powers \((2,2,1)\) in \(D=4\).

## Numbers as computed

```
Graph: loops, spanning trees, two-forests (counts)
  box: 1, 4, 6
  sunrise: 2, 3, 1
  nonplanar double box: 2, 16, 34
  tetrahedron: 3, 16, 15
Box U = a1 + a2 + a3 + a4
Box F without mass term, massless legs = -a1*a3*t - a2*a4*s
Sunrise U = a1*a2 + a1*a3 + a2*a3
Sunrise F without mass term = -a1*a2*a3*p2
Euclidean box, line masses (m): [0.9, 1.0, 1.1, 1.2]
  parametric integral      = 0.100797904 m^-4
  momentum-space integral  = 0.100797904 m^-4
Photon box: photon energy = 0.60 m, angle = 90 degrees
  s = 1.4400 m^2, t = -0.7200 m^2
  series order 0: term 0.166666667, sum 0.166666667 m^-4
  series order 1: term 0.012000000, sum 0.178666667 m^-4
  series order 2: term 0.004937143, sum 0.183603810 m^-4
  series order 3: term 0.000938057, sum 0.184541867 m^-4
  series order 4: term 0.000294074, sum 0.184835941 m^-4
  series through order 40  = 0.184945917 m^-4
  parametric integral      = 0.184945917 m^-4
  momentum-space integral  = 0.184945917 m^-4
Sunrise, D = 2, equal masses, p^2 = 1 m^2
  parametric integral      = 2.467401100 m^-2
  single integral          = 2.467401100 m^-2
  position-space integral  = 2.467401100 m^-2
  pi^2/4                   = 2.467401100 m^-2
Sunrise, D = 2, equal masses, p^2 = 4 m^2
  parametric integral      = 2.998744975 m^-2
  single integral          = 2.998744975 m^-2
  position-space integral  = 2.998744975 m^-2
Sunrise, D = 4, p^2 = 1 m^2, powers [2, 2, 1] masses (m) [1.0, 1.2, 0.8]
  parametric integral      = 0.737092706 m^-2
  position-space integral  = 0.737092706 m^-2
Sunrise, D = 2.5, equal masses, p^2 = 1 m^2, unit powers
  parametric integral      = 6.69388502 m^-1
  position-space integral  = 6.69388502 m^-1
Threshold for masses [1.0, 1.2, 0.8] m: p^2 = 9.0000 m^2
```
